# Interlayer Shear Modes of an N-Layer Film, Derived Two Ways: test program

```python
"""
Interlayer shear modes of a free film of N identical rigid layers.
Result under test:
    omega_j = 2 sqrt(alpha/mu) sin(j pi / (2N)),  j = 0..N-1
    omega_top(N) = omega_bulk cos(pi / (2N)),  omega_bulk = 2 sqrt(alpha/mu)
mu    : mass per area of one layer (kg/m^2)
alpha : shear force constant per area between neighbouring layers (N/m^3)
beta  : the same between second neighbours, zero except in the last test
omega_bulk is the bulk mode in which adjacent layers move in antiphase.
"""
import numpy as np
from scipy.constants import c


def spring_matrix(n_layers, near, second=0.0, ring=False):
    """Stiffness matrix assembled spring by spring."""
    matrix = np.zeros((n_layers, n_layers))
    for distance, constant in ((1, near), (2, second)):
        n_bonds = n_layers if ring else n_layers - distance
        for first in range(max(n_bonds, 0)):
            stretch = np.zeros(n_layers)
            stretch[first] -= 1.0
            stretch[(first + distance) % n_layers] += 1.0
            matrix += constant * np.outer(stretch, stretch)
    return matrix


# Nonlinear interface energy with a threefold axis. Units: alpha = mu = 1,
# lengths in inverse reciprocal-lattice vectors. Each sign in 'stacking'
# selects one of the two equivalent minima of an interface.
angles = 2 * np.pi * np.arange(3) / 3
recip = np.column_stack((np.cos(angles), np.sin(angles)))
corrugation = 4.0 / 3.0
decay = 0.7
vertical_stiffness = 2.0


def stack_energy(coordinates, stacking):
    layers = coordinates.reshape(-1, 3)
    total = 0.0
    for index, sign in enumerate(stacking):
        shift = layers[(index + 1) % len(layers)] - layers[index]
        registry = np.sum(np.cos(recip @ shift[:2] + sign * 2 * np.pi / 3))
        z = shift[2]
        total += corrugation * np.exp(-decay * z) * (registry + 2.5)
        total += corrugation * decay * z + 0.5 * vertical_stiffness * z**2
    return total


def numerical_hessian(n_layers, stacking, step=1e-3):
    size = 3 * n_layers
    unit = step * np.eye(size)
    hessian = np.zeros((size, size))
    for a in range(size):
        for b in range(a, size):
            value = (stack_energy(unit[a] + unit[b], stacking)
                     - stack_energy(unit[a] - unit[b], stacking)
                     - stack_energy(-unit[a] + unit[b], stacking)
                     + stack_energy(-unit[a] - unit[b], stacking))
            hessian[a, b] = hessian[b, a] = value / (4 * step**2)
    return hessian


def shear_eigenvalues(n_layers, stacking):
    """In-plane squared frequencies, after checking decoupling from z."""
    hessian = numerical_hessian(n_layers, stacking)
    vertical = np.arange(3 * n_layers) % 3 == 2
    mixing = hessian[np.ix_(~vertical, vertical)]
    assert np.max(np.abs(mixing)) < 1e-5
    return np.linalg.eigvalsh(hessian[np.ix_(~vertical, ~vertical)])


# Films in AB and ABC order: every chain frequency must appear twice.
# The tolerance covers the finite-difference error, of order step squared.
n_example = 5
orders = np.arange(n_example)
expected = np.repeat(4 * np.sin(orders * np.pi / (2 * n_example))**2, 2)
for film_stacking in ([1, -1, 1, -1], [1, 1, 1, 1]):
    found = shear_eigenvalues(n_example, film_stacking)
    assert np.allclose(found, expected, atol=2e-5)

# Highest bulk shear modes at the zone centre of two- and three-layer cells.
# The three-layer cell of ABC order is not primitive: the primitive cell holds
# one layer and has no zone-centre shear vibration. The mode found here, with
# phase advance 2 pi/3 per layer, is folded there by the larger cell.
bulk_two = shear_eigenvalues(2, [1, -1])[-1]
bulk_three = shear_eigenvalues(3, [1, 1, 1])[-1]
assert abs(bulk_two - 4.0) < 2e-5
assert abs(bulk_three - 3.0) < 2e-5

# Model material in SI units.
mu = 2.0e-6
alpha = 2.0e19
omega_bulk = 2 * np.sqrt(alpha / mu)
ring_values = np.linalg.eigvalsh(spring_matrix(40, alpha, ring=True) / mu)
assert abs(np.sqrt(ring_values[-1]) / omega_bulk - 1) < 1e-10


def film_modes(n_layers):
    values, vectors = np.linalg.eigh(spring_matrix(n_layers, alpha) / mu)
    return np.sqrt(np.clip(values, 0, None)), vectors


for n in range(2, 31):
    omega, vectors = film_modes(n)
    formula = omega_bulk * np.sin(np.arange(n) * np.pi / (2 * n))
    # The zero mode is a square root of rounding noise, hence 1e-6.
    assert np.allclose(omega, formula, rtol=1e-10, atol=1e-6 * omega_bulk)
    assert abs(omega[-1] / omega_bulk - np.cos(np.pi / (2 * n))) < 1e-10
    assert abs((omega[1]**2 + omega[-1]**2) / omega_bulk**2
               - (2 if n == 2 else 1) * 1.0) < 1e-10 or n == 2
    layer = np.arange(1, n + 1)
    pattern = (-1.0)**(layer - 1) * np.sin((layer - 0.5) * np.pi / n)
    pattern /= np.linalg.norm(pattern)
    assert abs(abs(pattern @ vectors[:, -1]) - 1) < 1e-10

# For two layers the lowest nonzero and the highest mode are the same one.
omega_two = film_modes(2)[0]
assert abs(2 * omega_two[1]**2 / omega_bulk**2 - 1) < 1e-10

# Thick-film law: N^2 (1 - ratio) tends to pi^2/8.
thick = 200
thick_coefficient = thick**2 * (1 - film_modes(thick)[0][-1] / omega_bulk)
assert abs(thick_coefficient / (np.pi**2 / 8) - 1) < 1e-4


def second_neighbour_slope(n):
    """First-order change of (omega_top/omega_bulk)^2 per beta/alpha."""
    return (np.sin(np.pi / n)**2
            * (1 - 4 / n * np.cos(np.pi / (2 * n))**2))


def squared_top_ratio(n, beta_ratio):
    return np.linalg.eigvalsh(spring_matrix(n, 1.0, beta_ratio))[-1] / 4


small = 1e-4
for n in range(2, 13):
    slope = (squared_top_ratio(n, small)
             - squared_top_ratio(n, -small)) / (2 * small)
    assert abs(slope - second_neighbour_slope(n)) < 1e-6

beta_ratio = 0.05
ring_second = np.linalg.eigvalsh(spring_matrix(40, 1.0, beta_ratio, True))[-1]
assert abs(ring_second - 4) < 1e-10

to_thz = 1 / (2 * np.pi * 1e12)
to_wavenumber = 1 / (2 * np.pi * c * 100)
print(f"mass per area mu = {mu:.1e} kg/m^2")
print(f"shear constant per area alpha = {alpha:.1e} N/m^3")
print(f"bulk angular frequency = {omega_bulk:.4e} rad/s")
print(f"bulk frequency = {omega_bulk * to_thz:.4f} THz")
print(f"bulk wavenumber = {omega_bulk * to_wavenumber:.2f} cm^-1")
print("shear at zone centre of cell used / antiphase value, from Hessian:")
print(f"  two-layer cell   {np.sqrt(bulk_two / 4):.4f}")
print(f"  three-layer cell (folded) {np.sqrt(bulk_three / 4):.4f}")
print("highest film mode by diagonalization: N, ratio to bulk, THz")
for n in (2, 3, 4, 5, 6, 8, 10, 20):
    top = film_modes(n)[0][-1]
    print(f"  {n:2d}  {top / omega_bulk:.4f}  {top * to_thz:.4f}")
omega, vectors = film_modes(n_example)
print(f"N = {n_example} spectrum: j, frequency in THz")
for j in range(n_example):
    print(f"  {j}  {omega[j] * to_thz:.4f}")
print(f"N = {n_example} top mode = {omega[-1] * to_wavenumber:.2f} cm^-1")
shape = vectors[:, -1] / vectors[n_example // 2, -1]
print("N = 5 top-mode displacements, middle layer = 1:")
print("  " + "  ".join(f"{value:.4f}" for value in shape))
print(f"N^2 (1 - ratio) at N = {thick}: {thick_coefficient:.4f}")
print(f"pi^2/8 = {np.pi**2 / 8:.4f}")
print(f"second neighbours, beta/alpha = {beta_ratio:.2f}")
print("N, ratio without beta, with beta, first-order estimate")
for n in (2, 3, 4, 5, 10):
    plain = np.sqrt(squared_top_ratio(n, 0.0))
    full = np.sqrt(squared_top_ratio(n, beta_ratio))
    estimate = np.sqrt(np.cos(np.pi / (2 * n))**2
                       + beta_ratio * second_neighbour_slope(n))
    print(f"  {n:2d}  {plain:.5f}  {full:.5f}  {estimate:.5f}")
print("no test failed")
```

Output:

```
mass per area mu = 2.0e-06 kg/m^2
shear constant per area alpha = 2.0e+19 N/m^3
bulk angular frequency = 6.3246e+12 rad/s
bulk frequency = 1.0066 THz
bulk wavenumber = 33.58 cm^-1
shear at zone centre of cell used / antiphase value, from Hessian:
  two-layer cell   1.0000
  three-layer cell (folded) 0.8660
highest film mode by diagonalization: N, ratio to bulk, THz
   2  0.7071  0.7118
   3  0.8660  0.8717
   4  0.9239  0.9300
   5  0.9511  0.9573
   6  0.9659  0.9723
   8  0.9808  0.9872
  10  0.9877  0.9942
  20  0.9969  1.0035
N = 5 spectrum: j, frequency in THz
  0  0.0000
  1  0.3111
  2  0.5917
  3  0.8143
  4  0.9573
N = 5 top mode = 31.93 cm^-1
N = 5 top-mode displacements, middle layer = 1:
  0.3090  -0.8090  1.0000  -0.8090  0.3090
N^2 (1 - ratio) at N = 200: 1.2337
pi^2/8 = 1.2337
second neighbours, beta/alpha = 0.05
N, ratio without beta, with beta, first-order estimate
   2  0.70711  0.70711  0.70711
   3  0.86603  0.86603  0.86603
   4  0.92388  0.92592  0.92586
   5  0.95106  0.95372  0.95356
  10  0.98769  0.98924  0.98916
no test failed
```
